# Why a weakly coupled phonon can dominate tunnelling through an indirect barrier: a program that tests the result

```python
"""
Result under test: for an electron that enters a barrier of thickness d in a
direct valley (decay constant kd) and may emit one phonon into a satellite
valley (decay constant ki < kd),
    T_phonon / T_direct = g * exp(2*(kd - ki)*d),   g small and algebraic in d.
Symbols: kl = satellite decay constant inside the emitter, K = local phonon
coupling strength, ell = effective emission length, N = density of final
in-plane momenta.  Energies in eV, lengths in nm, masses in free masses.
Every "speed" variable holds hbar*speed in eV nm.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.optimize import brentq
from scipy import constants as sc

hb2 = sc.hbar**2 / sc.m_e / sc.e * 1e18        # hbar^2/m0 in eV nm^2
kB = sc.k / sc.e                               # eV/K

# rough typical parameters: Al / AlAs / n-GaAs(001) at flat band
d0 = 12.0            # AlAs thickness
eps = 0.05           # electron energy above the GaAs band edge
m_e = 0.067          # GaAs mass
phi_d, m_edge, gap_d = 1.0, 0.15, 3.0          # AlAs Gamma valley
phi_i, phi_l = 0.20, 0.48                      # X edge in AlAs, in GaAs
m_t, m_l = 0.20, 1.10                          # X transverse, longitudinal
gap_x = 2.2                                    # AlAs indirect gap
hw = 0.040                                     # phonon energy
D_cm = 1.0e9                                   # eV/cm
rho = 3800.0                                   # kg/m^3
W = 12.5                                       # kinetic energy in the metal
a_lat = 0.565                                  # lattice constant
n_v = 2                                        # in-plane X valleys
eps_opt = 8.0                                  # optical permittivity


def decay(m, barrier):
    return np.sqrt(2 * m * barrier / hb2)


B_d = phi_d - eps
B_i = phi_i + hw - eps
B_l = phi_l + hw - eps
m_d = m_edge * (1 - B_d / gap_d)               # two-band mass at this energy
kd, ki, kl = decay(m_d, B_d), decay(m_t, B_i), decay(m_t, B_l)
ke = decay(m_e, eps)
ve, ud, ui = hb2 * ke / m_e, hb2 * kd / m_d, hb2 * ki / m_t
Q = 2 * np.pi / a_lat
vc = hb2 * np.sqrt(2 * W / hb2)
vci = hb2 * np.sqrt(2 * (W - hw) / hb2 - Q**2)
D_si = D_cm * 100 * sc.e
K = sc.hbar**2 * D_si**2 / (2 * rho * hw * sc.e) / sc.e**2 * 1e27  # eV^2 nm^3

# two-band matrix at imaginary wavevector must return the chosen energy
P = np.sqrt(hb2 * gap_d / (2 * m_edge))
two_band = np.array([[0, 1j * P * kd], [1j * P * kd, -gap_d]])
assert np.min(abs(np.linalg.eigvals(two_band) + B_d)) < 1e-9


def lengths():
    """Barrier part and emitter part of the effective emission length."""
    r = (ki - kl) / (ki + kl)
    inside = 1 / (2 * (kd - ki)) + r / kd + r**2 / (2 * (kd + ki))
    b = ud / ve
    standing = ((1 + b * b) / (4 * kl)
                + ((1 - b * b) * kl + 2 * b * ke) / (4 * (kl**2 + ke**2)))
    return inside, (1 + r)**2 * standing


ell_b, ell_e = lengths()
ell = ell_b + ell_e


def direct_formula(d, v_out):
    return (16 * ve * v_out * ud**2 / ((ve**2 + ud**2) * (v_out**2 + ud**2))
            * np.exp(-2 * kd * d))


def phonon_formula(d, v_out, strength):
    return (strength * ell * 16 * ve * v_out
            / ((ve**2 + ud**2) * (v_out**2 + ui**2)) * np.exp(-2 * ki * d))


def N_final(d):
    return np.sqrt(m_l * m_t) / (2 * np.pi * m_t) * (ki/(2*d) + 1/(4*d*d))


def prefactor(d):
    return (n_v * K * N_final(d) * ell / ud**2
            * vci * (vc**2 + ud**2) / (vc * (vci**2 + ui**2)))


def ratio_formula(d):
    return prefactor(d) * np.exp(2 * (kd - ki) * d)


# ---- lattice, one phonon allowed in the barrier or last 3 nm of emitter ----
def chain(V, m, a):
    """Open tight-binding chain at energy zero, with outgoing leads."""
    bond = hb2 / (a * a * (m[:-1] + m[1:]))
    tl, tr = hb2 / (2 * m[0] * a * a), hb2 / (2 * m[-1] * a * a)

    def step(v, t):
        x = 1 + v / (2 * t)
        if x > 1:
            return x - np.sqrt(x * x - 1) + 0j
        return x + 1j * np.sqrt(1 - x * x)
    left, right = step(V[0], tl), step(V[-1], tr)
    diag = -(V + np.r_[tl, bond] + np.r_[bond, tr]).astype(complex)
    diag[0] += tl * left
    diag[-1] += tr * right
    return sp.diags([bond, diag, bond], [-1, 0, 1]), tl, left, tr, right


def lattice(d, K1, m_sat, W_test=2.0, a=0.04):
    """Reflection, direct transmission, phonon flux per site, positions."""
    n_e, n_b, n_c = round(3 / a), round(d / a), 2

    def prof(x, y, z):
        return np.r_[np.full(n_e, x), np.full(n_b, y), np.full(n_c, z)]
    M0, tl, lam, tr, lr = chain(prof(-eps, B_d, -W_test),
                                prof(m_e, m_d, 1.0), a)
    M1, _, _, tr1, lr1 = chain(prof(B_l, B_i, -W_test),
                               prof(m_sat, m_sat, 1.0), a)
    n, p = n_e + n_b + n_c, n_e + n_b
    j = np.arange(p)
    g = np.full(p, -np.sqrt(K1 / a))
    C = sp.csr_matrix((g, (j, j * n + j)), shape=(n, p * n))
    full = sp.bmat([[M0, C], [C.T, sp.kron(sp.identity(p), M1)]],
                   format="csc")
    rhs = np.zeros(n + p * n, complex)
    rhs[0] = -tl * (1 - lam**2)
    sol = spsolve(full, rhs)
    psi, chi = sol[:n], sol[n:].reshape(p, n)
    flux_in = tl * lam.imag
    refl = abs(lam * (psi[0] - lam))**2
    t_dir = abs(psi[-1])**2 * tr * lr.imag / flux_in
    t_ph = abs(chi[:, -1])**2 * tr1 * lr1.imag / flux_in
    return refl, t_dir, t_ph, (j + 0.5 - n_e) * a


R0, T0, F0, _ = lattice(1.0, 0.05, m_t)
flux_sum = R0 + T0 + F0.sum()
assert abs(flux_sum - 1) < 1e-8 and F0.sum() > 1e-3

K1 = 1e-4                                      # eV^2 nm, weak test coupling
v_test = hb2 * np.sqrt(2 * 2.0 / hb2)
_, Td5, F5, z5 = lattice(5.0, K1, m_t)
_, Td7, F7, _ = lattice(7.0, K1, m_t)
dir_check = Td5 / direct_formula(5.0, v_test)
ph_check = F5.sum() / phonon_formula(5.0, v_test, K1)
assert abs(dir_check - 1) < 0.04
assert abs(ph_check - 1) < 0.04                # grid and finite thickness
slope = np.log(F7.sum() / Td7 / (F5.sum() / Td5)) / 2.0
assert abs(slope / (2 * (kd - ki)) - 1) < 0.02
share_lat = F5[z5 < 0].sum() / F5.sum()
assert abs(share_lat - ell_e / ell) < 0.02
entry_half = F5[z5 < 2.5].sum() / F5.sum()
assert entry_half > 0.9
grow_light = F7.sum() / Td7 / (F5.sum() / Td5)

# counter-case: heavy satellite valley, whose action exceeds the direct one
_, Th5, H5, zh = lattice(5.0, K1, m_l)
_, Th7, H7, _ = lattice(7.0, K1, m_l)
grow_heavy = H7.sum() / Th7 / (H5.sum() / Th5)
exit_half = H5[zh > 2.5].sum() / H5.sum()
assert decay(m_l, B_i) > kd
assert abs(grow_heavy - 1) < 0.05 and exit_half > 0.9


# ---- three-dimensional quadrature with exact wavefunctions ----
def quadrature(d):
    """Direct and phonon-assisted transmission without asymptotics."""
    x, w = np.polynomial.legendre.leggauss(80)
    ze, we = 2.5 * (x - 1), 2.5 * w            # emitter, -5 nm to 0
    zb, wb = d * (x + 1) / 2, d * w / 2        # barrier
    rho_d = (ud + 1j * vc) / (ud - 1j * vc)
    back = rho_d * np.exp(-2 * kd * d)
    amp = 2 / ((1 + back) + ud * (back - 1) / (1j * ve))
    psi_b = amp * (np.exp(-kd * zb) + rho_d * np.exp(kd * (zb - 2 * d)))
    psi_e = amp * ((1 + back) * np.cos(ke * ze)
                   + ud * (back - 1) / ve * np.sin(ke * ze))
    t_dir = vc / ve * abs(amp * np.exp(-kd * d) * (1 + rho_d))**2
    sig = np.sqrt(ki / (2 * d))
    gx = np.linspace(-7, 7, 57) * sig * np.sqrt(m_l / m_t)
    gy = np.linspace(-7, 7, 57) * sig
    kx, ky = np.meshgrid(gx, gy, indexing="ij")
    p2 = m_t * (kx**2 / m_l + ky**2 / m_t)
    qi, ql = np.sqrt(ki**2 + p2), np.sqrt(kl**2 + p2)
    v = hb2 * np.sqrt(np.maximum(
        2 * (W - hw) / hb2 - (Q + kx)**2 - ky**2, 0))
    u = hb2 * qi / m_t
    r = (qi - ql) / (qi + ql)
    e2 = r * np.exp(-2 * qi * d)
    a2_over_v = 4 * v / ((v * (1 + e2))**2 + (u * (1 - e2))**2)
    q3, l3, r3 = qi[..., None], ql[..., None], r[..., None]
    f_b = np.exp(q3 * (zb - d)) + r3 * np.exp(-q3 * (zb + d))
    f_e = (1 + r3) * np.exp(-q3 * d + l3 * ze)
    overlap = f_b**2 @ (wb * abs(psi_b)**2) + f_e**2 @ (we * abs(psi_e)**2)
    area = (gx[1] - gx[0]) * (gy[1] - gy[0]) / (4 * np.pi**2)
    return t_dir, n_v * K / ve * area * np.sum(a2_over_v * overlap)


def ratio_full(d):
    t, f = quadrature(d)
    return f / t


T_dir, T_ph = quadrature(d0)
assert abs(T_dir / direct_formula(d0, vc) - 1) < 1e-3
dev = [ratio_full(d) / ratio_formula(d) - 1 for d in (d0, 2*d0, 4*d0)]
assert abs(dev[0]) < 0.2
assert 0.35 < dev[1] / dev[0] < 0.65 and 0.35 < dev[2] / dev[1] < 0.65

d_cross = brentq(lambda d: np.log(ratio_full(d)), 5, 25)
d_cross_f = brentq(lambda d: np.log(ratio_formula(d)), 5, 25)
d_half = brentq(lambda d: np.log(ratio_full(d) / 4), 5, 25)

# ---- sizes of neglected effects at d0 ----
z = (np.arange(40000) + 0.5) * d0 / 40000
image = sc.e / (16 * np.pi * sc.epsilon_0 * eps_opt) * 1e9 / (d0 - z)


def gain(lowering):
    """Factor on exp(2(S_d-S_i)) when this profile lowers both barriers."""
    bd = np.clip(B_d - lowering, 0, None)
    bi = np.clip(B_i - lowering, 0, None)
    s_d = np.mean(decay(m_edge, bd * (1 - bd / gap_d))) * d0
    s_i = np.mean(decay(m_t, bi)) * d0
    return np.exp(2 * (s_d - s_i) - 2 * (kd - ki) * d0)


assert abs(gain(0 * z) - 1) < 1e-9
f_image, f_down, f_up = gain(image), gain(0.05*z/d0), gain(-0.05*z/d0)
assert T_ph / T_dir * min(f_image, f_down, f_up) > 1
S_z = decay(m_l, phi_i - eps) * d0
S_par = decay(m_edge, B_d) * d0
S_i_np = decay(m_t, B_i * (1 - B_i / gap_x)) * d0
S_el = decay(m_t, phi_i - eps) * d0
S_obl = np.sqrt(kd**2 + ke**2) * d0
T_over = B_i / (kB * 2 * ki * d0)
T_abs = hw / (kB * 2 * d0 * (ki - decay(m_t, B_i - 2 * hw)))


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("AlAs thickness", d0, "nm")
show("electron energy above GaAs edge", eps, "eV")
show("GaAs electron mass", m_e, "m0")
show("Gamma edge of AlAs above GaAs edge", phi_d, "eV")
show("Gamma edge mass / direct gap in eV", m_edge, f"m0 / {gap_d}")
show("X edge in AlAs above GaAs edge", phi_i, "eV")
show("X edge in GaAs above GaAs edge", phi_l, "eV")
show("X masses transverse / longitudinal", m_t, f"/ {m_l} m0")
show("phonon energy", hw, "eV")
show("deformation coupling D", D_cm, "eV/cm")
show("density", rho, "kg/m3")
show("metal kinetic energy", W, "eV")
show("lattice constant", a_lat, "nm")
show("direct barrier seen", B_d, "eV")
show("satellite barrier seen, phonon paid", B_i, "eV")
show("direct mass at this energy", m_d, "m0")
show("kappa direct", kd, "1/nm")
show("kappa satellite", ki, "1/nm")
show("kappa satellite in emitter", kl, "1/nm")
show("action direct S_d", kd * d0, "hbar")
show("action satellite S_i", ki * d0, "hbar")
show("exp(2(S_d-S_i))", np.exp(2 * (kd - ki) * d0))
show("coupling strength K", K, "eV2 nm3")
show("emission length, barrier part", ell_b, "nm")
show("emission length, emitter part", ell_e, "nm")
show("final momentum density N", N_final(d0), "1/nm2")
show("prefactor g", prefactor(d0))
show("ratio phonon/direct, formula", ratio_formula(d0))
show("ratio phonon/direct, quadrature", T_ph / T_dir)
show("T direct, quadrature", T_dir)
show("T phonon, quadrature", T_ph)
print("quadrature/formula - 1 at 12, 24, 48 nm:",
      ", ".join(f"{v:.4f}" for v in dev))
show("crossover thickness, quadrature", d_cross, "nm")
show("crossover thickness, formula", d_cross_f, "nm")
show("crossover thickness with D halved", d_half, "nm")
show("lattice: total flux, strong coupling", flux_sum, "", ".10f")
show("lattice/formula direct, 5 nm", dir_check)
show("lattice/formula phonon, 5 nm", ph_check)
show("lattice growth rate of log ratio", slope, "1/nm")
show("predicted 2(kappa_d-kappa_i)", 2 * (kd - ki), "1/nm")
show("lattice emission share before barrier", share_lat)
show("lattice emission share before mid-barrier", entry_half)
show("ratio growth 5 to 7 nm, light satellite", grow_light)
show("ratio growth 5 to 7 nm, heavy satellite", grow_heavy)
show("heavy case emission share past middle", exit_half)
show("action of elastic X valley along current", S_z, "hbar")
show("direct action if parabolic", S_par, "hbar")
show("satellite action, two-band lower bound (indirect gap)", S_i_np, "hbar")
show("direct action, energy all in-plane", S_obl, "hbar")
show("image force: factor on exponential alone", f_image)
show("0.05 V tilt down to metal: factor on exponential alone", f_down)
show("0.05 V tilt up to metal: factor on exponential alone", f_up)
show("exponential gain if no phonon energy paid",
     np.exp(2 * (ki * d0 - S_el)))
show("temperature, activation and tunnelling exponents equal", T_over, "K")
show("temperature, absorption and emission exponents equal", T_abs, "K")
print("no test failed")
```

Printed output:

```
AlAs thickness: 12 nm
electron energy above GaAs edge: 0.05 eV
GaAs electron mass: 0.067 m0
Gamma edge of AlAs above GaAs edge: 1 eV
Gamma edge mass / direct gap in eV: 0.15 m0 / 3.0
X edge in AlAs above GaAs edge: 0.2 eV
X edge in GaAs above GaAs edge: 0.48 eV
X masses transverse / longitudinal: 0.2 / 1.1 m0
phonon energy: 0.04 eV
deformation coupling D: 1e+09 eV/cm
density: 3800 kg/m3
metal kinetic energy: 12.5 eV
lattice constant: 0.565 nm
direct barrier seen: 0.95 eV
satellite barrier seen, phonon paid: 0.19 eV
direct mass at this energy: 0.1025 m0
kappa direct: 1.599 1/nm
kappa satellite: 0.9987 1/nm
kappa satellite in emitter: 1.571 1/nm
action direct S_d: 19.18 hbar
action satellite S_i: 11.98 hbar
exp(2(S_d-S_i)): 1.794e+06
coupling strength K: 0.002283 eV2 nm3
emission length, barrier part: 0.7036 nm
emission length, emitter part: 0.3537 nm
final momentum density N: 0.01618 1/nm2
prefactor g: 0.000109
ratio phonon/direct, formula: 195.5
ratio phonon/direct, quadrature: 208.1
T direct, quadrature: 4.512e-17
T phonon, quadrature: 9.388e-15
quadrature/formula - 1 at 12, 24, 48 nm: 0.0643, 0.0292, 0.0140
crossover thickness, quadrature: 7.029 nm
crossover thickness, formula: 7.15 nm
crossover thickness with D halved: 8.361 nm
lattice: total flux, strong coupling: 1.0000000000
lattice/formula direct, 5 nm: 1.015
lattice/formula phonon, 5 nm: 0.9999
lattice growth rate of log ratio: 1.199 1/nm
predicted 2(kappa_d-kappa_i): 1.2 1/nm
lattice emission share before barrier: 0.3343
lattice emission share before mid-barrier: 0.9598
ratio growth 5 to 7 nm, light satellite: 11
ratio growth 5 to 7 nm, heavy satellite: 1
heavy case emission share past middle: 0.9847
action of elastic X valley along current: 24.97 hbar
direct action if parabolic: 23.21 hbar
satellite action, two-band lower bound (indirect gap): 11.46 hbar
direct action, energy all in-plane: 19.51 hbar
image force: factor on exponential alone: 2.893
0.05 V tilt down to metal: factor on exponential alone: 3.949
0.05 V tilt up to metal: factor on exponential alone: 0.2859
exponential gain if no phonon energy paid: 14.47
temperature, activation and tunnelling exponents equal: 91.99 K
temperature, absorption and emission exponents equal: 80.99 K
no test failed
```
